\section*{Comments on the thermal displacement profile below a free surface}

\paragraph{Premises.}
Layers $n=1,2,\dots$ fill a half-space. Each is a square lattice of sites with spacing $b$. One displacement component $u$ per site enters, and the motion is classical and harmonic. Neighbours within a layer are joined by springs $k$, and facing sites of adjacent layers by springs $\kappa$:
\begin{equation}
U=\frac{k}{2}\sum_{\text{in-plane bonds}}(u_i-u_j)^2+\frac{\kappa}{2}\sum_{n\ge1}\sum_{\mathbf R}(u_{n+1,\mathbf R}-u_{n,\mathbf R})^2 .
\end{equation}
The surface is made by cutting bonds; all remaining springs keep their bulk values. Write $r=\kappa/k$, and measure in-plane wave numbers $q_x,q_y$ in units of $1/b$.

\paragraph{From energy to an inverse matrix.}
With $U=\frac12u^{T}\Phi u$, the Boltzmann weight is Gaussian, so $\langle u_iu_j\rangle=k_BT(\Phi^{-1})_{ij}$. A uniform translation costs no energy, so $\Phi$ needs a regulator before it is inverted. Add a spring $\epsilon>0$ from each site to its rest position and let $\epsilon\to0$ at the end. A Fourier transform within the layers leaves one matrix in $n$ for each $\mathbf q$, containing
\begin{equation}
A=\epsilon+2k(2-\cos q_x-\cos q_y).
\end{equation}
Its inverse $G_{nn'}$ obeys
\begin{align}
(A+2\kappa)G_{nn'}-\kappa G_{n+1,n'}-\kappa G_{n-1,n'}&=\delta_{nn'}\quad(n\ge2),\\
(A+\kappa)G_{1n'}-\kappa G_{2n'}&=\delta_{1n'} .
\end{align}

\paragraph{The bulk solution.}
For layers extending over all integers, define $\theta>0$ by $\cosh\theta=1+A/(2\kappa)$. Then
\begin{equation}
\gamma(m)=\frac{e^{-|m|\theta}}{2\kappa\sinh\theta}
\end{equation}
is the response at distance $m$ from a unit source. Away from the source, $e^{\theta}+e^{-\theta}=2\cosh\theta$ makes the row vanish. At the source, the row gives $2\kappa(\cosh\theta-e^{-\theta})/(2\kappa\sinh\theta)=1$.

\paragraph{Where the image sits.}
Introduce a fictitious layer 0 with $G_{0n'}=G_{1n'}$. The surface row then takes the form of a bulk row. The condition is met by a function even under $n\to1-n$, whose mirror plane lies at $n=\frac12$. The image of a source at $n'$ is therefore at $1-n'$ and has the same sign:
\begin{equation}
G_{nn'}=\gamma(n-n')+\gamma(n+n'-1).
\end{equation}
Since $1-n'\le0$, the image adds no source in the real crystal. The matrix is positive definite for $\epsilon>0$, so this decaying solution is its inverse. Setting $n'=n$ gives the argument $2n-1$.

\paragraph{Removing the regulator.}
We have $2\kappa\sinh\theta=\sqrt{A^2+4\kappa A}$. At $\epsilon=0$ and small $q$, $\gamma(0)$ grows as $1/(2q\sqrt{k\kappa})$, which is integrable in two dimensions. As $\epsilon$ falls, $\gamma(0)$ rises monotonically, and $\gamma(m)\le\gamma(0)$. The limit may therefore be taken under the integral:
\begin{equation}
\langle u_n^2\rangle=\frac{k_BT}{k}\,[g(0)+g(2n-1)],\qquad
g(m)=k\int_{-\pi}^{\pi}\!\int_{-\pi}^{\pi}\frac{dq_x\,dq_y}{(2\pi)^2}\,\gamma(m).
\end{equation}
Deep in the crystal $g(2n-1)\to0$, so $g(0)$ gives the bulk value and $g(2n-1)$ the surface excess.

\paragraph{Reducing the double integral to a single one.}
Let $E=2-\cos q_x-\cos q_y$, with density $\rho(E)$ normalized to one on $0\le E\le4$. Put $\varepsilon=2-E=2\cos v\cos w$, where $q_x=v+w$ and $q_y=v-w$; uniform $q_x,q_y$ correspond to uniform $v,w$. At fixed $v$, the density of $\varepsilon$ is $1/(\pi\sqrt{4\cos^2v-\varepsilon^2})$ where the root is real. Average over $v$ and substitute $\sin v=\sqrt p\,\sin\varphi$ with $p=1-\varepsilon^2/4=E(4-E)/4$:
\begin{equation}
\rho(E)=\frac{1}{\pi^2}K\!\left(\frac{E(4-E)}{4}\right),\qquad
K(p)=\int_0^{\pi/2}\frac{d\varphi}{\sqrt{1-p\sin^2\varphi}} .
\end{equation}
Now $E=r(\cosh\theta-1)$ and $dE=r\sinh\theta\,d\theta$, which cancels the denominator of $\gamma$:
\begin{equation}
g(m)=\frac12\int_0^{\Theta}\rho\bigl(r(\cosh\theta-1)\bigr)e^{-m\theta}\,d\theta,\qquad \cosh\Theta=1+\frac4r .
\end{equation}
The factor $e^{-m\theta}$ shows that the excess is positive and decreases with depth.

\paragraph{The tail does not contain $\kappa$.}
At fixed $r$ and large $m$, small $\theta$ dominates. There $\rho$ tends to $\rho_0=K(0)/\pi^2=1/(2\pi)$, so Watson's lemma gives
\begin{equation}
g(m)\sim\frac{1}{4\pi m},\qquad
\langle u_n^2\rangle-\langle u_\infty^2\rangle\sim\frac{k_BT}{4\pi k(2n-1)} .
\end{equation}

\paragraph{Check at equal springs.}
For $r=1$ the integral gives $g(0)=$ 0.2527. The bulk equation at the source reads $6[g(0)-g(1)]=1$, because the six neighbours are equivalent. Hence $g(1)=g(0)-1/6=$ 0.08606, and the ratio of surface to bulk mean-square displacement is 1.34.

\paragraph{Weak interlayer springs: the excess.}
Let $r\to0$ at fixed $k$ and $m\ge1$. Replacing $\rho$ by $\rho_0$ changes $g(m)$ by at most
\begin{equation}
\frac12\int_0^4\frac{|\rho(E)-\rho_0|}{E}\,\frac{r}{r+E}\,dE .
\end{equation}
This uses $d\theta=dE/\sqrt{E^2+2rE}\le dE/E$ and $e^{-m\theta}\le1/\cosh\theta=r/(r+E)$. The first factor is integrable: the difference vanishes linearly at $E=0$, and the singularity at $E=2$ is logarithmic. By dominated convergence the bound tends to zero. Since $\Theta\to\infty$,
\begin{equation}
g(m)\to\frac{1}{4\pi m}\qquad(m\ge1).
\end{equation}
The law of the tail thus holds from the first layer on in this limit.

\paragraph{Weak interlayer springs: the bulk term.}
For $m=0$, separate $\rho_0$:
\begin{equation}
g(0)=\frac{\rho_0\Theta}{2}+\frac12\int_0^4\frac{\rho-\rho_0}{\sqrt{E^2+2rE}}\,dE .
\end{equation}
Here $\Theta=\ln(8/r)+o(1)$, and the integral tends to $J=\int_0^4(\rho-\rho_0)\,dE/E$. To find $J$, average $1/(t-2\cos v\cos w)$ over $w$ and then $v$, with $t=2+s$:
\begin{equation}
\int_0^4\frac{\rho\,dE}{E+s}=\frac{2}{\pi t}K\!\left(\frac4{t^2}\right)=\frac1{2\pi}\ln\frac{16}{s}+o(1)\qquad(s\to0).
\end{equation}
The last step uses $K(p)=\frac12\ln[16/(1-p)]+o(1)$ for $p\to1$. Subtracting $\rho_0\ln[(4+s)/s]$ gives $J=\rho_0\ln4$. Therefore
\begin{equation}
g(0)=\frac1{4\pi}\ln\frac{32k}{\kappa}+o(1),\qquad
\left(\frac{\langle u_1^2\rangle}{\langle u_\infty^2\rangle}-1\right)\ln\frac{32k}{\kappa}\to1 .
\end{equation}
Weakening $\kappa$ raises the bulk term without limit while the excess stays finite, so the surface ratio tends to one.

\paragraph{A bound on the quantum correction.}
A harmonic mode of frequency $\omega$ and site mass $M$ has its classical mean square multiplied by $x\coth x$, where $x=\hbar\omega/(2k_BT)$. From
\begin{equation}
x\coth x=1+\sum_{j\ge1}\frac{2x^2}{x^2+\pi^2j^2}
\end{equation}
follows $1\le x\coth x\le1+x^2/3$. The mode weights at a site sum to one, so the quantum value in each layer exceeds the classical one by at most
\begin{equation}
\delta=\frac{\hbar^2}{12Mk_BT}.
\end{equation}

\paragraph{Illustration: a scalar model with graphite dimensions.}
Let $u$ be an in-plane displacement. Compiled values for graphite are $a=$ 2.461 \AA\ (Wikipedia, 300 K), $c=$ 6.7076 \AA\ (Lebedeva 2016, 297 K), $C_{11}=$ 1109 GPa and $C_{12}=$ 139 GPa (both Savini 2010). The layer spacing is $d=c/2$, and the area per atom is $s_0=\sqrt3a^2/4$. The model replaces the honeycomb layer by a square lattice with $b^2=s_0$ and stacks sites face to face. Its in-plane modulus is set to $\mu=(C_{11}-C_{12})/2$, and its interlayer shear modulus is assumed to be $C_{44}=$ 4 GPa.

For slowly varying $u$, the spring energy per site is $\frac12kb^2|\nabla_\parallel u|^2+\frac12\kappa d^2(\partial_zu)^2$. Equating it to the elastic energy in the volume $s_0d$ gives
\begin{equation}
k=\mu d,\qquad \kappa=\frac{C_{44}s_0}{d}.
\end{equation}
Thus $k=$ 163 N/m, $\kappa=$ 0.313 N/m and $k/\kappa=$ 520. Hold these springs fixed at $T=$ 2000 K. The single integral gives $g(0)=$ 0.7732, and the logarithmic formula gives 0.7735. The bulk mean square is 131.3 pm$^2$. The layers follow:

\begin{center}
\begin{tabular}{ccccc}
$n$ & $g(2n-1)$ & $1/[4\pi(2n-1)]$ & $\langle u_n^2\rangle$ (pm$^2$) & ratio to bulk\\
\hline
1 & 0.07972 & 0.07958 & 144.8 & 1.103\\
2 & 0.02653 & 0.02653 & 135.8 & 1.034\\
3 & 0.01592 & 0.01592 & 134.0 & 1.021
\end{tabular}
\end{center}

With $M=$ 12.011 amu, the quantum bound is $\delta=$ 1.68 pm$^2$, smaller than each of the three excesses. The model's surface ratio, 1.10, lies below the value 1.34 found for equal springs.